# Why Catalytic Amplification Does Not Remove Photon Shot Noise: verification in Python

```python
"""Photon shot noise under catalytic amplification in a resist voxel.

Result under test: N absorbed photons (Poisson, mean n) each release M acids,
and each acid deprotects G sites. Acids are assumed to act only in the voxel that absorbed their photon, and
acid generators to be plentiful. With plentiful sites as well, the total S obeys
    Var S / (E S)^2 = F/n,
    F = 1 + Var M/(E M)^2 + Var G/(E M (E G)^2) >= 1.
For any readout, saturating ones included,
    sd(S) / |d E S / d ln n| >= 1/sqrt(n).
Symbols: k = deprotection rate per acid with all sites protected,
loss = acid loss rate, bake = bake time, sites = protected sites per voxel.
An acid lives for tau = min(exponential time, bake).
"""
import numpy as np
from scipy.constants import h, c, e
from scipy.linalg import expm
from scipy.stats import poisson, binom

# ---------- model parameters ----------
wavelength_nm = 13.5
dose_mj_cm2 = 30.0
edge_nm = 6.0
absorption_per_nm = 0.005
site_density = 3.0                 # per nm^3
loss, bake = 0.04, 60.0            # 1/s, s
k_base = 0.1                       # 1/s
k_double = 2 * k_base
k_strong = 20 * k_base
readout_sd = 40.0                  # deprotection counts
acid_pmf = np.array([0.1, 0.2, 0.4, 0.2, 0.1])

photon_energy = h * c / (wavelength_nm * 1e-9)
fluence = dose_mj_cm2 * 1e-3 / 1e14 / photon_energy      # photons per nm^2
incident = fluence * edge_nm**2
n_full = incident * (1 - np.exp(-absorption_per_nm * edge_nm))
sites = int(round(site_density * edge_nm**3))

# ---------- derived formulas ----------
acid_numbers = np.arange(len(acid_pmf))
m_mean = acid_pmf @ acid_numbers
m_var = acid_pmf @ (acid_numbers - m_mean)**2
decay = np.exp(-loss * bake)
tau_mean = (1 - decay) / loss
tau_square = 2 * (1 - decay * (1 + loss * bake)) / loss**2
lifetime_term = tau_square / tau_mean**2 - 1
acid_term = m_var / m_mean**2


def gain_cv2(k):
    return 1 / (k * tau_mean) + lifetime_term


def noise_factor(k):
    return 1 + acid_term + gain_cv2(k) / m_mean


def mean_output(n, k):
    return n * m_mean * k * tau_mean


def saturated(n, k, number_of_sites):
    """Mean, variance and d(mean)/d(ln n) of the converted fraction."""
    def exponent(s):
        total = loss + s
        end = np.exp(-total * bake)
        phi = loss / total * (1 - end) + end
        return 1 - acid_pmf @ phi**acid_numbers
    first = exponent(k / number_of_sites)
    p1 = np.exp(-n * first)
    p2 = np.exp(-n * exponent(2 * k / number_of_sites))
    variance = p2 - p1**2 + (p1 - p2) / number_of_sites
    return 1 - p1, variance, n * first * p1


# ---------- independent calculations from the definitions ----------
def moments(pmf):
    x = np.arange(len(pmf))
    mean = pmf @ x
    return mean, pmf @ (x - mean)**2


def gain_distribution(k, top=60):
    """Master equation for one acid: state (alive or lost, count)."""
    size = top + 1
    q = np.zeros((2 * size, 2 * size))
    for j in range(size):
        q[size + j, j] += loss
        q[j, j] -= loss
        if j < top:
            q[j + 1, j] += k
            q[j, j] -= k
    final = expm(q * bake)[:, 0]
    return final[:size] + final[size:]


def photon_yield(gain_pmf):
    """Distribution of deprotections caused by one photon."""
    result = np.zeros((len(acid_pmf) - 1) * (len(gain_pmf) - 1) + 1)
    power = np.array([1.0])
    for probability in acid_pmf:
        result[:len(power)] += probability * power
        power = np.convolve(power, gain_pmf)
    return result


max_photons, max_output = 80, 2048
photon_numbers = np.arange(max_photons + 1)


def conditional_table(yield_pmf):
    """Row N holds the distribution of the output given N photons."""
    table = np.zeros((max_photons + 1, max_output))
    table[0, 0] = 1.0
    for i in range(1, max_photons + 1):
        table[i] = np.convolve(table[i - 1], yield_pmf)[:max_output]
    return table


def weights(n):
    return poisson.pmf(photon_numbers, n)


tables = {}
for k in (k_base, k_double):
    gain = gain_distribution(k)
    g_mean, g_var = moments(gain)
    assert abs(gain.sum() - 1) < 1e-10
    assert abs(g_mean / (k * tau_mean) - 1) < 1e-8
    assert abs(g_var / g_mean**2 / gain_cv2(k) - 1) < 1e-8
    tables[k] = conditional_table(photon_yield(gain))

cases = [(n_full, k_base), (n_full, k_double), (n_full / 2, k_double)]
output_noise, failure = [], []
for n, k in cases:
    pmf = weights(n) @ tables[k]
    mean, variance = moments(pmf)
    assert abs(pmf.sum() - 1) < 1e-9
    assert abs(mean / mean_output(n, k) - 1) < 1e-7
    assert abs(variance / mean**2 / (noise_factor(k) / n) - 1) < 1e-7
    output_noise.append(np.sqrt(variance) / mean)
    failure.append(pmf[np.arange(max_output) < mean / 2].sum())

# Noise-free gain: relative noise and failure probability are unchanged.
photon_failure = weights(n_full)[photon_numbers < n_full / 2].sum()
fixed_yield = np.zeros(10)
fixed_yield[9] = 1.0
fixed_pmf = weights(n_full) @ conditional_table(fixed_yield)
fixed_mean, fixed_var = moments(fixed_pmf)
fixed_failure = fixed_pmf[np.arange(max_output) < fixed_mean / 2].sum()
assert abs(fixed_var / fixed_mean**2 * n_full - 1) < 1e-8
assert abs(fixed_failure - photon_failure) < 1e-10
assert failure[0] > photon_failure
assert output_noise[2] > output_noise[0] > output_noise[1]
assert output_noise[1] > 1 / np.sqrt(n_full)

# Dose derivative equals covariance with N, here for a threshold readout.
threshold = mean_output(n_full, k_base) / 2
below = tables[k_base][:, np.arange(max_output) < threshold].sum(axis=1)
step = 1e-3
slope = (weights(n_full * (1 + step)) @ below
         - weights(n_full * (1 - step)) @ below) / (2 * step)
covariance = weights(n_full) @ ((photon_numbers - n_full) * below)
assert abs(slope / covariance - 1) < 1e-4      # finite-difference error
assert slope**2 <= n_full * failure[0] * (1 - failure[0])

# Independent readout noise, represented by a centred binomial variable.
trials = int(round(4 * readout_sd**2))
readout_pmf = binom.pmf(np.arange(trials + 1), trials, 0.5)
noisy = []
for k in (k_base, k_double):
    signal = mean_output(n_full, k)
    predicted = np.sqrt(noise_factor(k) / n_full + (readout_sd / signal)**2)
    combined = np.convolve(weights(n_full) @ tables[k], readout_pmf)
    direct = np.sqrt(moments(combined)[1]) / signal
    assert abs(direct / predicted - 1) < 1e-6
    noisy.append(direct)

# Saturation: master equation for (acids, protected sites) in a small voxel.
small_n, small_k, small_sites, top_acids = 1.5, 0.2, 10, 40
width = small_sites + 1
q = np.zeros(((top_acids + 1) * width,) * 2)
for a in range(top_acids + 1):
    for u in range(width):
        here = a * width + u
        if a > 0:
            q[here - width, here] += loss * a
            q[here, here] -= loss * a
        if a > 0 and u > 0:
            rate = small_k * a * u / small_sites
            q[here - 1, here] += rate
            q[here, here] -= rate
propagator = expm(q * bake)


def small_voxel(n):
    acids = np.zeros(top_acids + 1)
    power = np.array([1.0])
    for i in range(41):
        used = min(len(power), top_acids + 1)
        acids[:used] += poisson.pmf(i, n) * power[:used]
        power = np.convolve(power, acid_pmf)
    start = np.zeros((top_acids + 1, width))
    start[:, small_sites] = acids
    final = (propagator @ start.ravel()).reshape(start.shape).sum(axis=0)
    mean, variance = moments(final)
    return 1 - mean / small_sites, variance / small_sites**2


direct_mean, direct_var = small_voxel(small_n)
direct_slope = (small_voxel(small_n * (1 + step))[0]
                - small_voxel(small_n * (1 - step))[0]) / (2 * step)
formula = saturated(small_n, small_k, small_sites)
assert abs(direct_mean - formula[0]) < 1e-7
assert abs(direct_var - formula[1]) < 1e-7
assert abs(direct_slope - formula[2]) < 1e-5   # finite-difference error
assert np.sqrt(direct_var) / direct_slope >= 1 / np.sqrt(small_n)

# With very many sites the saturating model must return the linear law.
wide = saturated(n_full, k_base, 1e6)
assert abs(np.sqrt(wide[1]) / wide[0] / output_noise[0] - 1) < 1e-3

finite = {}
for k in (k_base, k_double, k_strong):
    mean, variance, response = saturated(n_full, k, sites)
    sd = np.sqrt(variance)
    finite[k] = (mean, sd / mean, response / mean, sd / response)
    assert finite[k][3] >= 1 / np.sqrt(n_full)
assert finite[k_strong][1] < 1 / np.sqrt(n_full)

# ---------- numbers for the worked example ----------
print(f"Wavelength: {wavelength_nm:.1f} nm")
print(f"Photon energy: {photon_energy / e:.2f} eV")
print(f"Dose: {dose_mj_cm2:.1f} mJ/cm^2")
print(f"Incident fluence: {fluence:.2f} photons/nm^2")
print(f"Voxel edge: {edge_nm:.1f} nm")
print(f"Absorption coefficient: {absorption_per_nm:.4f} 1/nm")
print(f"Incident photons on voxel: {incident:.1f}")
print(f"Mean absorbed photons n: {n_full:.2f}")
print(f"Photon relative noise: {100 / np.sqrt(n_full):.2f} %")
print("Acid probabilities for M=0..4:", *acid_pmf)
print(f"Mean acids per photon: {m_mean:.2f}")
print(f"Variance of acids per photon: {m_var:.2f}")
print(f"Acid loss rate: {loss:.3f} 1/s")
print(f"Bake time: {bake:.1f} s")
print(f"Mean acid lifetime: {tau_mean:.2f} s")
print(f"Mean squared acid lifetime: {tau_square:.1f} s^2")
print(f"Acid-number term in F: {acid_term:.4f}")
print(f"Lifetime relative variance: {lifetime_term:.4f}")
for k in (k_base, k_double):
    print(f"[k={k:.1f} 1/s] mean gain per acid: {k * tau_mean:.3f}")
    print(f"[k={k:.1f} 1/s] gain relative variance: {gain_cv2(k):.4f}")
    print(f"[k={k:.1f} 1/s] noise factor F: {noise_factor(k):.4f}")
floor = 1 + acid_term + lifetime_term / m_mean
print(f"F in linear law for very large k: {floor:.4f}")
print(f"Its relative noise: {100 * np.sqrt(floor / n_full):.2f} %")
labels = ("base", "double k", "double k, half dose")
for label, (n, k), noise, fail in zip(labels, cases, output_noise, failure):
    print(f"[{label}] n: {n:.2f}; mean output: {mean_output(n, k):.1f}")
    print(f"[{label}] relative noise: {100 * noise:.2f} %")
    print(f"[{label}] P(below half mean): {100 * fail:.3f} %")
print(f"Photons only, P(below half mean): {100 * photon_failure:.3f} %")
print(f"Fixed gain, P(below half mean): {100 * fixed_failure:.3f} %")
print(f"Added readout noise: {readout_sd:.1f} counts")
print(f"Total relative noise in linear law, base k: {100 * noisy[0]:.2f} %")
print(f"Total relative noise in linear law, double k: {100 * noisy[1]:.2f} %")
print(f"Site density: {site_density:.1f} 1/nm^3; sites: {sites}")
for k, (mean, relative, response, referred) in finite.items():
    print(f"[finite sites, k={k:.1f} 1/s] converted: {100 * mean:.2f} %")
    print(f"[finite sites, k={k:.1f} 1/s] output noise: {100 * relative:.2f} %")
    print(f"[finite sites, k={k:.1f} 1/s] dlnE/dln n: {response:.4f}")
    print(f"[finite sites, k={k:.1f} 1/s] dose noise: {100 * referred:.2f} %")
print("OK")
```

Running it gives:

```
Wavelength: 13.5 nm
Photon energy: 91.84 eV
Dose: 30.0 mJ/cm^2
Incident fluence: 20.39 photons/nm^2
Voxel edge: 6.0 nm
Absorption coefficient: 0.0050 1/nm
Incident photons on voxel: 734.0
Mean absorbed photons n: 21.69
Photon relative noise: 21.47 %
Acid probabilities for M=0..4: 0.1 0.2 0.4 0.2 0.1
Mean acids per photon: 2.00
Variance of acids per photon: 1.20
Acid loss rate: 0.040 1/s
Bake time: 60.0 s
Mean acid lifetime: 22.73 s
Mean squared acid lifetime: 864.4 s^2
Acid-number term in F: 0.3000
Lifetime relative variance: 0.6729
[k=0.1 1/s] mean gain per acid: 2.273
[k=0.1 1/s] gain relative variance: 1.1128
[k=0.1 1/s] noise factor F: 1.8564
[k=0.2 1/s] mean gain per acid: 4.546
[k=0.2 1/s] gain relative variance: 0.8928
[k=0.2 1/s] noise factor F: 1.7464
F in linear law for very large k: 1.6364
Its relative noise: 27.47 %
[base] n: 21.69; mean output: 98.6
[base] relative noise: 29.25 %
[base] P(below half mean): 3.084 %
[double k] n: 21.69; mean output: 197.2
[double k] relative noise: 28.37 %
[double k] P(below half mean): 2.624 %
[double k, half dose] n: 10.85; mean output: 98.6
[double k, half dose] relative noise: 40.13 %
[double k, half dose] P(below half mean): 9.535 %
Photons only, P(below half mean): 0.423 %
Fixed gain, P(below half mean): 0.423 %
Added readout noise: 40.0 counts
Total relative noise in linear law, base k: 50.01 %
Total relative noise in linear law, double k: 34.88 %
Site density: 3.0 1/nm^3; sites: 648
[finite sites, k=0.1 1/s] converted: 14.04 %
[finite sites, k=0.1 1/s] output noise: 27.19 %
[finite sites, k=0.1 1/s] dlnE/dln n: 0.9262
[finite sites, k=0.1 1/s] dose noise: 29.36 %
[finite sites, k=0.2 1/s] converted: 25.99 %
[finite sites, k=0.2 1/s] output noise: 24.42 %
[finite sites, k=0.2 1/s] dlnE/dln n: 0.8571
[finite sites, k=0.2 1/s] dose noise: 28.49 %
[finite sites, k=2.0 1/s] converted: 93.45 %
[finite sites, k=2.0 1/s] output noise: 5.97 %
[finite sites, k=2.0 1/s] dlnE/dln n: 0.1911
[finite sites, k=2.0 1/s] dose noise: 31.25 %
OK
```
